**Cubic selection rule for the Si–H stretches of H$_8$Si$_8$O$_{12}$**

The program shows that the eight stretches form $A_{1g}+A_{2u}+T_{1u}+T_{2g}$ and that only the $T_{1u}$ stretch fundamental is infrared active in the symmetric cage. Here $f$ is the site wavenumber, while $a$, $b$ and $c$ are the couplings along cube edges, face diagonals and body diagonals; strength means the squared dipole derivative with respect to a mass-weighted mode coordinate. Assertions compare the group characters with explicit corner patterns, the coupling formulas with matrix diagonalization, and the selection rule with a 28-atom harmonic cage. For the chosen rough parameters the active level lies at 2251.08 cm$^{-1}$, and the four levels span 4.36 cm$^{-1}$. The program also treats one $^{29}$Si atom, one lost Si–H bond, Morse anharmonicity and random site shifts. With a site spread of 10 cm$^{-1}$ the effective number of infrared modes rises from 3.00 to 7.44, so the cubic labels no longer describe the individual modes. The splittings belong to this model and are not predictions for a measured film.

## Numerical check

```python
# RESULT UNDER TEST: the eight Si-H stretches of an Oh cage H8Si8O12 span
# A1g + A2u + T1u + T2g, and only the T1u fundamental absorbs infrared light.
# Symbols: corners = cube corners (+-1,+-1,+-1); n = Si-H bond directions;
# f,a,b,c = site term and edge, face-diagonal, body-diagonal couplings;
# strength = |d(dipole)/dQ|^2 summed over x,y,z, Q = mass-weighted coordinate.
# Lengths are in angstrom inside the program, energies in eV, masses in u.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal

corners = np.array(list(itertools.product([1, -1], repeat=3)), float)
n = corners / np.sqrt(3)

# ---------- the group Oh and its ten irreducible characters ----------
group = []
for p in itertools.permutations(range(3)):
    for s in itertools.product([1, -1], repeat=3):
        R = np.zeros((3, 3))
        for row in range(3):
            R[row, p[row]] = s[row]
        group.append(R)


def characters(R):
    P = abs(R)
    signs = np.prod(R[R != 0])
    parity = round(np.linalg.det(P))
    det, tr, e = signs * parity, np.trace(R), np.trace(P) - 1
    return [1, parity, e, det * tr, signs * tr,
            det, signs, det * e, tr, parity * tr]


names = ["A1g", "A2g", "Eg", "T1g", "T2g", "A1u", "A2u", "Eu", "T1u", "T2u"]
table = np.array([characters(R) for R in group]).T
assert np.allclose(table @ table.T / 48, np.eye(10))
chi = dict(zip(names, table))
dim = {g: int(round(max(chi[g]))) for g in names}


def fixed_corners(R):
    return np.sum(np.all(np.isclose(corners @ R.T, corners), axis=1))


def reduce_rep(character):
    return {g: int(round(chi[g] @ character / 48)) for g in names}


def show(counts):
    return " + ".join(f"{k} {g}" for g, k in counts.items() if k)


chi8 = np.array([fixed_corners(R) for R in group], float)
stretch_counts = reduce_rep(chi8)
active = ["A1g", "T1u", "T2g", "A2u"]
assert all(stretch_counts[g] == (1 if g in active else 0) for g in names)

# ---------- explicit symmetry coordinates ----------
x, y, z = corners.T
waves = {"A1g": np.array([x * x]), "T1u": np.array([x, y, z]),
         "T2g": np.array([y * z, z * x, x * y]), "A2u": np.array([x * y * z])}
waves = {g: w / np.sqrt(8) for g, w in waves.items()}
allw = np.vstack([waves[g] for g in active])
assert np.allclose(allw @ allw.T, np.eye(8))
corner_ops = []
for R in group:
    moved = corners @ R.T
    corner_ops.append(np.all(np.isclose(corners[:, None], moved[None]), axis=2)
                      .astype(float))
for g in active:
    proj = dim[g] / 48 * sum(c * D for c, D in zip(chi[g], corner_ops))
    assert np.allclose(proj @ waves[g].T, waves[g].T)

# ---------- eigenvalues of the coupled-bond matrix ----------
differ = np.sum(corners[:, None] != corners[None], axis=2)
W = np.array([[1, 3, 3, 1], [1, 1, -1, -1], [1, -1, -1, 1], [1, -3, 3, -1]],
             float)
trial = np.array([5.0, 0.31, -0.17, 0.23])
predicted = np.repeat(W @ trial, [1, 3, 3, 1])
assert np.allclose(np.linalg.eigvalsh(trial[differ]), np.sort(predicted))

# ---------- site symmetry, infrared and Raman rules ----------
site = [R for R in group if np.allclose(R @ n[0], n[0])]
assert len(site) == 6
assert np.allclose(np.mean(site, axis=0), np.outer(n[0], n[0]))
local_strength = {g: np.sum((waves[g] @ n) ** 2) for g in active}
for g in active:
    assert np.isclose(local_strength[g], 8 if g == "T1u" else 0)
assert np.allclose(np.sum((waves["T1u"] @ n) ** 2, axis=1), 8 / 3)
site_alpha = 0.7 * np.eye(3) + 1.3 * np.einsum("ia,ib->iab", n, n)
raman = {g: np.einsum("ki,iab->kab", waves[g], site_alpha) for g in active}
assert np.allclose(raman["T1u"], 0) and np.allclose(raman["A2u"], 0)
assert np.allclose(raman["A1g"][0], raman["A1g"][0][0, 0] * np.eye(3))
assert abs(raman["A1g"][0][0, 0]) > 0.1
assert np.allclose(np.einsum("kaa->ka", raman["T2g"]), 0)
assert np.max(abs(raman["T2g"])) > 0.1

# ---------- two-quantum levels and the subgroup Th ----------
pairs = list(itertools.combinations_with_replacement(range(8), 2))
chi_two = []
for D in corner_ops:
    to = np.argmax(D, axis=0)
    chi_two.append(sum(tuple(sorted((to[i], to[j]))) == (i, j)
                       for i, j in pairs))
chi_two = np.array(chi_two, float)
chi_square = np.array([fixed_corners(R @ R) for R in group])
assert np.allclose(chi_two, (chi8 ** 2 + chi_square) / 2)
two_counts = reduce_rep(chi_two)
assert two_counts["T1u"] == 3
th = chi["A2g"] == 1
assert th.sum() == 24 and np.isclose(np.sum(chi8[th] ** 2) / 24, 4)
assert np.isclose(np.sum(chi8[th] * chi["T1u"][th]) / 24, 1)

# ---------- 28-atom cage: inputs are round, rough typical values ----------
r_sih, r_sio, angle_siosi = 1.46, 1.62, np.radians(148)
k_sih, k_sio = 290.0, 500.0                   # N/m
k_osio, k_hsio, k_siosi = 6.0, 3.0, 1.0       # eV/rad^2
q_h, q_o = -0.25, -0.80                       # elementary charges
q_si = -(q_h + 1.5 * q_o)
m_h, m_o, m_si, m_si29 = 1.008, 15.995, 27.977, 28.976
to_ev = 1e-20 / sc.e                          # N/m to eV/angstrom^2
si = corners * r_sio * np.sin(angle_siosi / 2)
h = si + r_sih * n
edges = [(i, j) for i in range(8) for j in range(i) if differ[i, j] == 1]
oxygen = []
for i, j in edges:
    mid = (si[i] + si[j]) / 2
    oxygen.append(mid + r_sio * np.cos(angle_siosi / 2)
                  * mid / np.linalg.norm(mid))
X = np.vstack([si, h, oxygen])
charge = np.array([q_si] * 8 + [q_h] * 8 + [q_o] * 12)
mass = np.array([m_si] * 8 + [m_h] * 8 + [m_o] * 12)
assert abs(charge.sum()) < 1e-12


def length(Y, i, j):
    d = Y[i] - Y[j]
    return np.sqrt(d @ d)


def cosine(Y, i, j, k):
    u, v = Y[i] - Y[j], Y[k] - Y[j]
    return (u @ v) / np.sqrt((u @ u) * (v @ v))


def gradient(func, atoms):
    grad = np.zeros((28, 3))
    for atom in atoms:
        for axis in range(3):
            Y = X.astype(complex)
            Y[atom, axis] += 1e-20j
            grad[atom, axis] = func(Y, *atoms).imag / 1e-20
    return grad.ravel()


hess = np.zeros((84, 84))


def add_bend(i, j, k, stiffness):
    global hess
    c = cosine(X, i, j, k)
    g = gradient(cosine, (i, j, k)) / np.sqrt(1 - c * c)
    hess += stiffness * np.outer(g, g)


bond = np.array([gradient(length, (i, 8 + i)) for i in range(8)])
hess += k_sih * to_ev * bond.T @ bond
for e, (i, j) in enumerate(edges):
    for s in (i, j):
        g = gradient(length, (s, 16 + e))
        hess += k_sio * to_ev * np.outer(g, g)
    add_bend(i, 16 + e, j, k_siosi)
for i in range(8):
    near = [16 + e for e, pair in enumerate(edges) if i in pair]
    for o1, o2 in itertools.combinations(near, 2):
        add_bend(o1, i, o2, k_osio)
    for o1 in near:
        add_bend(8 + i, i, o1, k_hsio)
osio_deg = np.degrees(np.arccos(cosine(X, near[0], 7, near[1])))
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10    # eV angstrom
dipole_force = np.zeros((8, 8))
for i in range(8):
    for j in range(8):
        if i != j:
            d = h[i] - h[j]
            r = np.linalg.norm(d)
            d = d / r
            dipole_force[i, j] = coulomb * q_h ** 2 / r ** 3 * (
                n[i] @ n[j] - 3 * (n[i] @ d) * (n[j] @ d))
hess += bond.T @ dipole_force @ bond

to_cm = np.sqrt(sc.e * 1e20 / sc.atomic_mass) / (2 * np.pi * sc.c * 100)


def dynamical(masses):
    w = np.repeat(masses, 3) ** -0.5
    return hess * np.outer(w, w)


def strengths(vectors, masses):
    w = (charge / np.sqrt(masses))[:, None, None]
    return np.sum(np.sum(w * vectors.reshape(28, 3, -1), axis=0) ** 2, axis=0)


def effective_number(I):
    return np.sum(I, axis=-1) ** 2 / np.sum(I ** 2, axis=-1)


full_ops, chi_all = [], []
for R in group:
    moved = X @ R.T
    dist = np.linalg.norm(X[:, None] - moved[None], axis=2)
    to = np.argmin(dist, axis=0)
    assert np.max(np.min(dist, axis=0)) < 1e-9
    D = np.zeros((84, 84))
    for old, new in enumerate(to):
        D[3 * new:3 * new + 3, 3 * old:3 * old + 3] = R
    full_ops.append(D)
    chi_all.append(np.trace(D))
vib_counts = reduce_rep(np.array(chi_all) - chi["T1u"] - chi["T1g"])
assert sum(dim[g] * vib_counts[g] for g in names) == 78

dyn = dynamical(mass)
freq, strength = {}, {}
for g in names:
    P = dim[g] / 48 * sum(c * D for c, D in zip(chi[g], full_ops))
    val, vec = np.linalg.eigh((P + P.T) / 2)
    U = vec[:, val > 0.5]
    if U.shape[1] == 0:
        continue
    lam, V = np.linalg.eigh(U.T @ dyn @ U)
    high = to_cm * np.sqrt(np.maximum(lam, 0)) > 2000
    assert high.sum() == (dim[g] if g in active else 0)
    if g in active:
        assert np.ptp(lam[high]) < 1e-8
        freq[g] = to_cm * np.sqrt(lam[high].mean())
        strength[g] = strengths(U @ V[:, high], mass).sum()
for g in active:
    assert (strength[g] > 0.1) if g == "T1u" else (strength[g] < 1e-12)
lam_all = np.linalg.eigvalsh(dyn)
nu_all = to_cm * np.sqrt(np.maximum(lam_all, 0))
assert nu_all[-9] < 1500
mu = m_h * m_si / (m_h + m_si)
nu_bond = to_cm * np.sqrt(k_sih * to_ev / mu)
assert abs(freq["T1u"] / nu_bond - 1) < 0.01
bond_total = 8 * mu * (q_h / m_h - q_si / m_si) ** 2
# Cage motion is absent from the free-bond estimate, hence the wide tolerance.
assert abs(strength["T1u"] / bond_total - 1) < 0.25

# ---------- effective couplings and broken symmetry ----------
eff = np.linalg.solve(W, np.array([freq[g] for g in active]))
site_matrix = eff[differ]
mass29 = mass.copy()
mass29[0] = m_si29
lam29, vec29 = np.linalg.eigh(dynamical(mass29))
nu29 = to_cm * np.sqrt(lam29[-8:])
I29 = strengths(vec29[:, -8:], mass29)
shift29 = nu29.sum() - nu_all[-8:].sum()
mu29 = m_h * m_si29 / (m_h + m_si29)
shift_bond = nu_bond * (np.sqrt(mu / mu29) - 1)
assert abs(shift29 / shift_bond - 1) < 0.5
trial29 = site_matrix.copy()
trial29[0, 0] += shift29
# The small change of the couplings by the heavier atom is neglected here.
assert np.max(abs(np.linalg.eigvalsh(trial29) - nu29)) < 0.1
neff29 = effective_number(I29)
assert neff29 > 3.001
all28 = 0.92 ** 8

nu7, vec7 = np.linalg.eigh(site_matrix[1:, 1:])
I7 = np.sum((vec7.T @ n[1:]) ** 2, axis=1)
bright7 = int(np.sum(I7 > 1e-6))
assert np.isclose(I7.sum(), 7) and bright7 == 5

rng = np.random.default_rng(4)
noise = rng.standard_normal((2000, 8))
neff = {}
for sigma in (0.0, 1.0, 10.0):
    mats = site_matrix + sigma * noise[:, :, None] * np.eye(8)
    V = np.linalg.eigh(mats)[1]
    I = np.sum(np.einsum("sik,ia->ska", V, n) ** 2, axis=2)
    assert np.allclose(I.sum(axis=1), 8)
    neff[sigma] = effective_number(I).mean()
assert abs(neff[0.0] - 3) < 1e-6 and neff[10.0] > 5

# ---------- anharmonicity and temperature ----------
well_ev = 4.0
well = well_ev * sc.e / (sc.h * sc.c * 100)
anh = nu_bond ** 2 / (4 * well)
grid = np.linspace(-1.0, 2.5, 4000)
step = grid[1] - grid[0]
levels = eigh_tridiagonal(2 * anh / step ** 2 + well * (1 - np.exp(-grid)) ** 2,
                          np.full(grid.size - 1, -anh / step ** 2),
                          eigvals_only=True, select="i", select_range=(0, 1))
assert abs(levels[1] - levels[0] - (nu_bond - 2 * anh)) < 0.1
temperature = 300.0
boltz = np.exp(-sc.h * sc.c * 100 * freq["T1u"] / (sc.k * temperature))

# ---------- output ----------
print("Si-H stretches:", show(stretch_counts))
print("all 78 vibrations:", show(vib_counts))
print("two-quantum stretch levels:", show(two_counts))
print(f"input Si-H, Si-O lengths: {r_sih/10:.3f}, {r_sio/10:.3f} nm")
print(f"input Si-O-Si angle: {np.degrees(angle_siosi):.0f} degree")
print(f"resulting O-Si-O angle: {osio_deg:.1f} degree")
print(f"H...H distance along edge: {2*h[0,0]/10:.3f} nm")
print(f"input Si-H, Si-O stretch constants: {k_sih:.0f}, {k_sio:.0f} N/m")
print(f"input bends O-Si-O, H-Si-O, Si-O-Si: {k_osio:.1f}, {k_hsio:.1f}, "
      f"{k_siosi:.1f} eV/rad^2")
print(f"charges H, O, Si: {q_h:.2f}, {q_o:.2f}, {q_si:.2f} e")
print(f"masses H, O, 28Si, 29Si: {m_h}, {m_o}, {m_si}, {m_si29} u")
print(f"reduced mass of Si-H: {mu:.4f} u")
print(f"free-bond wavenumber: {nu_bond:.2f} cm^-1")
for g in active:
    print(f"{g}: {freq[g]:.2f} cm^-1, IR strength {abs(strength[g]):.4f} e^2/u")
print(f"free-bond estimate of total IR strength: {bond_total:.4f} e^2/u")
ev = sc.h * sc.c * 100 * freq["T1u"] / sc.e
print(f"T1u quantum: {1000*ev:.1f} meV")
print(f"highest other cage vibration: {nu_all[-9]:.0f} cm^-1")
print(f"effective site term f: {eff[0]:.2f} cm^-1")
print("couplings a, b, c: " + ", ".join(f"{v:.3f}" for v in eff[1:]) + " cm^-1")
print(f"spread of the four levels: {np.ptp(list(freq.values())):.2f} cm^-1")
print(f"29Si site shift, full cage: {shift29:.2f} cm^-1")
print(f"29Si site shift, free bond: {shift_bond:.2f} cm^-1")
print("one 29Si, wavenumbers (cm^-1):", " ".join(f"{v:.2f}" for v in nu29))
print("one 29Si, IR shares (%):",
      " ".join(f"{100*v/I29.sum():.2f}" for v in I29))
print(f"one 29Si, effective number of IR modes: {neff29:.2f}")
print(f"chance of all-28Si cage (28Si share 0.92): {all28:.2f}")
print(f"one Si-H lost: {bright7} of 7 stretches absorb")
print("one Si-H lost, wavenumbers (cm^-1):", " ".join(f"{v:.2f}" for v in nu7))
print("one Si-H lost, IR shares (%):",
      " ".join(f"{100*v/I7.sum():.2f}" for v in I7))
for sigma, value in neff.items():
    print(f"site disorder {sigma:.0f} cm^-1: effective IR modes {value:.2f}")
print(f"input Morse well depth: {well_ev:.1f} eV")
print(f"Morse lowering of fundamental, formula: {2*anh:.1f} cm^-1")
print(f"Morse lowering, diagonalized: {nu_bond-levels[1]+levels[0]:.1f} cm^-1")
print(f"Boltzmann factor of T1u quantum at {temperature:.0f} K: {boltz:.1e}")
print("done: every assertion held")
```

Output:

```
Si-H stretches: 1 A1g + 1 T2g + 1 A2u + 1 T1u
all 78 vibrations: 3 A1g + 1 A2g + 4 Eg + 3 T1g + 6 T2g + 3 A2u + 3 Eu + 6 T1u + 4 T2u
two-quantum stretch levels: 4 A1g + 2 Eg + 4 T2g + 2 A2u + 1 Eu + 3 T1u + 1 T2u
input Si-H, Si-O lengths: 0.146, 0.162 nm
input Si-O-Si angle: 148 degree
resulting O-Si-O angle: 109.7 degree
H...H distance along edge: 0.480 nm
input Si-H, Si-O stretch constants: 290, 500 N/m
input bends O-Si-O, H-Si-O, Si-O-Si: 6.0, 3.0, 1.0 eV/rad^2
charges H, O, Si: -0.25, -0.80, 1.45 e
masses H, O, 28Si, 29Si: 1.008, 15.995, 27.977, 28.976 u
reduced mass of Si-H: 0.9729 u
free-bond wavenumber: 2249.21 cm^-1
A1g: 2253.98 cm^-1, IR strength 0.0000 e^2/u
T1u: 2251.08 cm^-1, IR strength 0.7226 e^2/u
T2g: 2250.15 cm^-1, IR strength 0.0000 e^2/u
A2u: 2249.62 cm^-1, IR strength 0.0000 e^2/u
free-bond estimate of total IR strength: 0.6998 e^2/u
T1u quantum: 279.1 meV
highest other cage vibration: 1193 cm^-1
effective site term f: 2250.91 cm^-1
couplings a, b, c: 0.662, 0.297, 0.194 cm^-1
spread of the four levels: 4.36 cm^-1
29Si site shift, full cage: -1.46 cm^-1
29Si site shift, free bond: -1.35 cm^-1
one 29Si, wavenumbers (cm^-1): 2248.92 2249.80 2250.15 2250.15 2250.80 2251.08 2251.08 2253.85
one 29Si, IR shares (%): 4.47 1.01 0.00 0.00 27.53 33.38 33.38 0.23
one 29Si, effective number of IR modes: 3.33
chance of all-28Si cage (28Si share 0.92): 0.51
one Si-H lost: 5 of 7 stretches absorb
one Si-H lost, wavenumbers (cm^-1): 2249.73 2250.15 2250.15 2250.64 2251.08 2251.08 2253.56
one Si-H lost, IR shares (%): 0.56 0.00 0.00 20.29 38.10 38.10 2.95
site disorder 0 cm^-1: effective IR modes 3.00
site disorder 1 cm^-1: effective IR modes 4.64
site disorder 10 cm^-1: effective IR modes 7.44
input Morse well depth: 4.0 eV
Morse lowering of fundamental, formula: 78.4 cm^-1
Morse lowering, diagonalized: 78.4 cm^-1
Boltzmann factor of T1u quantum at 300 K: 2.0e-05
done: every assertion held
```
